\section*{Valley-conserving and valley-flipping tunnel couplings between two silicon dots}

\section{The decision}

A simulation that moves one electron between two silicon quantum dots sweeps the detuning $\varepsilon$, the energy of the left dot minus that of the right. Two choices come first: how many states to keep, and which tunnel coupling to give each anticrossing. With a single level per dot there is one coupling $t_c$ and one gap, $2t_c$. In a strained silicon quantum well each dot has two low conduction valleys. The same $t_c$ is then shared between two kinds of anticrossing, in proportions set by a phase difference. In the example worked out below, the single-level model would give the lowest anticrossing a gap of $55\,\mu$eV, whereas the four-state model gives $12\,\mu$eV.

Spin, spin--orbit coupling and electron--electron interaction are left out throughout.

\section{Start: one valley, then two equal dots}

Let $|L\rangle$ and $|R\rangle$ be orthonormal orbitals of the two dots. With one valley,
\begin{equation}
H=\begin{pmatrix}\varepsilon/2&t_c\\ t_c&-\varepsilon/2\end{pmatrix},\qquad
E=\pm\tfrac12\sqrt{\varepsilon^2+4t_c^2},
\end{equation}
and the smallest separation, at $\varepsilon=0$, is $2t_c$.

Now give each dot the two valleys at $\pm k_0$ along the growth axis $z$. The basis states are $|d,\pm\rangle$, with $d=L,R$; they contain the factors $e^{\pm ik_0z}$, with $z$ measured from the same origin in both dots. The interfaces of the quantum well couple the valleys:
\begin{equation}
\langle d,+|H|d,-\rangle=\Delta_d=|\Delta_d|e^{i\phi_d}.
\end{equation}
The common origin matters, because it gives the difference of the valley phases $\phi_L$ and $\phi_R$ a meaning.

Tunnelling is taken to conserve the index $\pm$. Let its amplitudes be $t_\pm=\langle L,\pm|H|R,\pm\rangle$. Without spin, time reversal is complex conjugation. It exchanges $+$ and $-$ and commutes with $H$, so $t_-=t_+^*$. I first take both equal to a real $t_c>0$, as for real vertical envelopes. In the order $(L+,L-,R+,R-)$,
\begin{equation}
H=\begin{pmatrix}
\varepsilon/2&\Delta_L&t_c&0\\
\Delta_L^*&\varepsilon/2&0&t_c\\
t_c&0&-\varepsilon/2&\Delta_R\\
0&t_c&\Delta_R^*&-\varepsilon/2
\end{pmatrix}.
\label{H4}
\end{equation}

If $\Delta_L=\Delta_R$, both dots have the same valley eigenstates. The unit matrix that joins the dots is unchanged by going to that common basis. The problem splits into two copies of the one-valley model, displaced by $\pm|\Delta|$, each with coupling $t_c$. No process takes a valley ground state into an excited one.

\section{Different valley phases}

Within a dot, the states
\begin{equation}
|d,s\rangle=\frac{1}{\sqrt2}\left(e^{i\phi_d/2}|d,+\rangle+s\,e^{-i\phi_d/2}|d,-\rangle\right),\quad s=\pm1,
\label{states}
\end{equation}
diagonalize the valley coupling. The $+$ component of $H|d,s\rangle$ is, apart from the detuning term,
\[
|\Delta_d|e^{i\phi_d}\,s\,e^{-i\phi_d/2}/\sqrt2=s|\Delta_d|\,e^{i\phi_d/2}/\sqrt2 ,
\]
and the $-$ component is
\[
|\Delta_d|e^{-i\phi_d}e^{i\phi_d/2}/\sqrt2=s|\Delta_d|\,s\,e^{-i\phi_d/2}/\sqrt2 ,
\]
since $s^2=1$. The energy is therefore $s|\Delta_d|$. The ground state $g$ has $s=-1$, the excited state $e$ has $s=+1$, and the valley splitting is $2|\Delta_d|$.

The tunnelling term joins $+$ to $+$ and $-$ to $-$. With $\delta=\phi_L-\phi_R$,
\begin{align}
\langle L,s|H|R,s'\rangle
&=\frac{t_c}{2}\left(e^{-i\phi_L/2}e^{i\phi_R/2}+ss'e^{i\phi_L/2}e^{-i\phi_R/2}\right)\notag\\
&=\frac{t_c}{2}\left(e^{-i\delta/2}+ss'e^{i\delta/2}\right).
\end{align}
For $ss'=1$ the bracket is $2\cos(\delta/2)$; for $ss'=-1$ it is $-2i\sin(\delta/2)$. Hence
\begin{align}
t_{gg}=t_{ee}&=t_c\cos(\delta/2),\notag\\
t_{ge}=t_{eg}&=-i\,t_c\sin(\delta/2),
\label{law}
\end{align}
where the first index belongs to $L$ and the second to $R$.

The first pair conserves the valley label and the second flips it. The label is that of the eigenstate, $g$ or $e$. In the index $\pm k_0$ nothing flips in this model: the electron keeps its valley state while it tunnels, and the new dot sorts that state into a different pair of eigenstates. In the language of a spin one-half, the eigenstates of the two dots point along axes at an angle $\delta$, and overlaps of spinors contain half that angle.

\textit{Limits.} For $\delta=0$ the two separate copies return. For $\delta=\pi$ the valley part of the ground state in one dot is orthogonal to that in the other, and all tunnelling goes from $g$ to $e$ or back. For any $\delta$,
\begin{equation}
|t_{gg}|^2+|t_{ge}|^2=t_c^2 ,
\label{sum}
\end{equation}
so the phase difference redistributes the coupling without changing its total.

\section{Which signs are physical}

Replacing $\phi_L$ by $\phi_L+2\pi$ leaves $H$ unchanged but reverses the signs of both $\cos(\delta/2)$ and $\sin(\delta/2)$. It merely reverses the sign of both left eigenstates in \eqref{states}. Individual signs are thus conventions. The factor $-i$ can be removed as well: multiplying both excited states by $i$ gives
\begin{equation}
\begin{pmatrix}t_{gg}&t_{ge}\\t_{eg}&t_{ee}\end{pmatrix}
=t_c\begin{pmatrix}\cos(\delta/2)&\sin(\delta/2)\\-\sin(\delta/2)&\cos(\delta/2)\end{pmatrix}.
\end{equation}
One minus sign survives. To see that it must, follow the closed path $L_g\to R_g\to L_e\to R_e\to L_g$. Each state enters the product of matrix elements once as a bra and once as a ket, so its phase cancels:
\begin{equation}
t_{gg}t_{eg}^*t_{ee}t_{ge}^*=-t_c^4\cos^2\frac{\delta}{2}\sin^2\frac{\delta}{2}
=-\frac{t_c^4}{4}\sin^2\delta .
\label{loop}
\end{equation}
Unless $\sin\delta=0$, a four-state model with four positive couplings would have the wrong sign here, and so a different spectrum from \eqref{H4}; in the example below its lowest gap would be 12.75 instead of $12.41\,\mu$eV.

\textit{A complex amplitude.} If $t_\pm=t_ce^{\pm i\theta}$, multiply $|R,\pm\rangle$ by $e^{\mp i\theta}$. Both amplitudes become $t_c$, while $\langle R,+|H|R,-\rangle$ gains a factor $e^{i\theta}$ from the bra and another from the ket. Thus $\phi_R\to\phi_R+2\theta$, and $\delta/2$ in \eqref{law} becomes $\delta/2-\theta$. The form of the law survives.

\section{From couplings to gaps}

When $t_c$ is small against the valley splittings, each anticrossing involves two states, and its gap is twice their coupling. The level $L_g$ lies at $\varepsilon/2-|\Delta_L|$, and the right dot has levels at $-\varepsilon/2\mp|\Delta_R|$. Equating them gives
\begin{align}
L_g,R_g:\ &\varepsilon=|\Delta_L|-|\Delta_R|,\quad \text{gap }2t_c|\cos(\delta/2)|,\notag\\
L_g,R_e:\ &\varepsilon=|\Delta_L|+|\Delta_R|,\quad \text{gap }2t_c|\sin(\delta/2)|.
\label{gaps}
\end{align}

For equal magnitudes $|\Delta_L|=|\Delta_R|=D$ and $\varepsilon=0$ the spectrum can be found without assuming weak tunnelling. A common rotation of the valley phases makes $\phi_L=\delta/2$ and $\phi_R=-\delta/2$. Let the Pauli matrices $\sigma$ act on the valley index and $\tau$ on the dot index, and write $c=\cos(\delta/2)$, $q=\sin(\delta/2)$. Then
\begin{equation}
H=D\,(c\,\sigma_x-q\,\tau_z\sigma_y)+t_c\tau_x .
\end{equation}
In $H^2$ the three squares give $D^2c^2+D^2q^2+t_c^2$. The cross term of $\sigma_x$ with $\tau_z\sigma_y$ vanishes because $\sigma_x$ and $\sigma_y$ anticommute; that of $\tau_z\sigma_y$ with $\tau_x$ vanishes because $\tau_z$ and $\tau_x$ anticommute. The commuting pair $\sigma_x,\tau_x$ remains:
\begin{equation}
H^2=D^2+t_c^2+2Dt_c\,c\,\sigma_x\tau_x .
\end{equation}
Since $\sigma_x\tau_x$ has eigenvalues $\pm1$, define
\begin{equation}
E_\pm=\sqrt{D^2+t_c^2\pm2Dt_c|c|}.
\label{spectrum}
\end{equation}
The operator $\tau_z\sigma_z$ anticommutes with $H$ and commutes with $\sigma_x\tau_x$, so both signs of each root occur. The levels are $-E_+,-E_-,E_-,E_+$, and the gap between the two lowest is
\begin{equation}
E_+-E_-=\frac{E_+^2-E_-^2}{E_++E_-}=\frac{4Dt_c|c|}{E_++E_-}.
\label{gap}
\end{equation}

\textit{Weak tunnelling.} With $\tau=t_c/D$ now a small number, expanding both roots to second order gives $E_++E_-\simeq D(2+\tau^2-\tau^2c^2)=D(2+\tau^2q^2)$, hence
\begin{equation}
E_+-E_-\simeq2t_c|c|\left(1-\frac{t_c^2q^2}{2D^2}\right).
\label{weak}
\end{equation}
The leading term is the gap in \eqref{gaps}.

\textit{Strong tunnelling.} For $t_c\gg D$, \eqref{gap} tends to $2D|c|$. The electron now occupies an orbital spread equally over both dots and feels the average coupling $(\Delta_L+\Delta_R)/2$, whose magnitude is $D|e^{i\delta/2}+e^{-i\delta/2}|/2=D|c|$. Its valley splitting is twice that. The same cosine appears, but the gap no longer measures a tunnel coupling.

\section{Where the phase comes from: an atomic step}

Suppose the right dot has the same quantum well as the left, moved by $h$ along $z$, with gates restoring the alignment of the levels. Let $T_h$ be the translation, taken here as a symmetry of the crystal. It turns $F(z)e^{\pm ik_0z}$ into $F(z-h)e^{\pm ik_0z}e^{\mp ik_0h}$. The basis states with the common origin lack the last factor, so $|R,\pm\rangle=e^{\pm ik_0h}T_h|L,\pm\rangle$ as far as the $z$ motion is concerned. The bra of $|R,+\rangle$ and the ket $|R,-\rangle$ each supply $e^{-ik_0h}$:
\begin{equation}
\Delta_R=e^{-2ik_0h}\Delta_L,\qquad \frac{\delta}{2}=k_0h .
\end{equation}
For $n$ monolayers, $h=na_0/4$. With $k_0=9.836$ nm$^{-1}$ and $a_0/4=0.1358$ nm, each layer adds $1.335$ rad, or $76.5^\circ$. A single monolayer thus brings the dots close to the limit $\delta=\pi$.

\section{Test on a lattice that knows no valley phase}

The four-state model assumed its own ingredients. An independent calculation uses a two-dimensional lattice. Along $z$ it is a chain of layers with spacing $b=a_0/4$ and band
\begin{equation}
E(k)=2u\cos2kb-2v\cos kb .
\end{equation}
Setting $E'(k)=0$ away from $k=0$ gives $\cos k_0b=v/4u$. Inserting $v=4u\cos k_0b$ into the second derivative gives $E''(k_0)=8ub^2\sin^2k_0b$, which must equal $\hbar^2/m_l$. For $m_l=0.92$ electron masses this fixes $u=594.2$ meV and $v=554.9$ meV.

The well is 10 nm wide, with 150 meV barriers, one half-mixed layer at the top interface and a vertical field of 0.05 MV/cm. Along $x$ the mass is 0.19 and the potential is $V_b[(x/a)^2-1]^2$, with $V_b=4.5$ meV and $a=30$ nm. The four lowest states are combined into two left and two right states by diagonalizing the position $x$ among them. Diagonalizing $H$ within each pair gives $g$ and $e$, and the remaining block is the tunnel matrix. By \eqref{sum}, $t_c^2$ is half the sum of its four squared magnitudes. The gates are represented by subtracting, on each side of the step, the mean energy of the lowest valley pair; compensating the field offset by a smooth linear tilt instead changes the shares below by about 0.002 at most (for $n=1$ and 3) and lowers $t_c$ by about 1\% for $n=3$. With the step midway between the dots:

\begin{center}
\begin{tabular}{cccccc}
$n$ & $t_c$ ($\mu$eV) & $|t_{gg}|/t_c$ & $|\cos|$ & $|t_{ge}|/t_c$ & $|\sin|$\\
0 & 27.24 & 1.000 & 1.000 & 0.000 & 0.000\\
1 & 27.31 & 0.235 & 0.233 & 0.970 & 0.972\\
2 & 26.97 & 0.890 & 0.891 & 0.454 & 0.454\\
3 & 26.66 & 0.652 & 0.649 & 0.755 & 0.760
\end{tabular}
\end{center}

The largest deviation in any of the four couplings, including $ee$ and $eg$, is $0.006\,t_c$. The couplings do not fall steadily with step height: two layers restore most of the valley-conserving coupling, because $153^\circ$ is near $180^\circ$. The total $t_c$ changes by 2 to 3\% at most, an effect outside the four-state model; a finer $x$ grid shifts the individual values of $t_c$ by up to about 0.3\%. For $n=1$ the closed product is $-0.0519\,t_c^4$, against $-(0.2334\times0.9724)^2t_c^4=-0.0515\,t_c^4$ from \eqref{loop}.

A second case has no step but different interfaces: the mixed layer has half the barrier height on the left and a quarter on the right. The valley splittings are 227 and 264 $\mu$eV. The phases are read from each well alone. Its lowest state is real and has amplitude $|A|e^{i\chi}$ at $k_0$ and the complex conjugate at $-k_0$. By \eqref{states} with $s=-1$ the ratio of the two is $-e^{i\phi}$, so $\phi=2\chi+\pi$. This gives $\delta/2=132.3^\circ$ modulo $180^\circ$, and the law predicts shares 0.673 and 0.740. The lattice gives 0.673 for $gg$ and 0.740 for $ge$. Equal valley splittings are therefore not needed for \eqref{law}.

\section{Where the law fails: a valley flip inside the barrier}

The valley coupling acts along the whole $x$ axis, including the region where the two orbitals overlap. For a coupling $\Delta(x)$ there is a direct term
\begin{equation}
w=\langle L,+|H|R,-\rangle=\int L(x)R(x)\Delta(x)\,dx ,
\end{equation}
with real orbitals. Let $\Delta$ jump from $\Delta_L$ to $\Delta_R$ at $x_s$, and let $I=\int_{-\infty}^{x_s}LR\,dx$. Orthogonality makes the integral over the other side $-I$, so $w=(\Delta_L-\Delta_R)I$. For mirror-image dots and $x_s=0$ the two half-integrals are equal as well as opposite; hence $I=0$. This is why the law held above although the orbitals overlap.

For an off-centre step take $|\Delta_L|=|\Delta_R|=D$ and the symmetric phases $\pm\delta/2$. Then $\Delta_L-\Delta_R=2iD\sin(\delta/2)$, so $w=iw'$ with $w'=2DI\sin(\delta/2)$ real. Between the states \eqref{states} the added matrix element is
\begin{align}
&\tfrac12\left(e^{-i\delta/4}\,iw's'e^{i\delta/4}+s\,e^{i\delta/4}(-iw')e^{-i\delta/4}\right)\notag\\
&\qquad=\tfrac{i}{2}w'(s'-s).
\end{align}
It vanishes for equal labels and is $\pm iw'$ for opposite ones:
\begin{align}
t_{ge}&=-i\,[t_c\sin(\delta/2)-w'],\notag\\
t_{eg}&=-i\,[t_c\sin(\delta/2)+w'].
\end{align}
For $|w'|<t_c|\sin(\delta/2)|$ the two flipping couplings differ in magnitude by $2|w|$. This neglects the tail of each orbital beyond the step, which changes the dots' own valley couplings. In the example below about 4\% of the right orbital lies beyond the step, which lowers that dot's valley splitting by about 7\%.

With a one-layer step moved to $x_s=12$ nm, the orbitals give $|w|=1.57\,\mu$eV (about 1\% more on a finer $x$ grid) and a predicted difference of $3.1\,\mu$eV. The lattice gives $28.09-25.01=3.08\,\mu$eV (each coupling rises by about $0.05\,\mu$eV on a 1 nm grid, and the difference stays near $3.1\,\mu$eV); with the centred step the difference is only about $0.1\,\mu$eV in magnitude.

\section{Reading the numbers}

Take the centred one-layer step. The valley splitting of each well alone is $E_v=2D=227.2\,\mu$eV and $t_c=27.31\,\mu$eV, so $t_c/E_v=0.12$. The law gives
\begin{align}
|t_{gg}|&=27.31\times0.2334=6.4\ \mu\text{eV},\notag\\
|t_{ge}|&=27.31\times0.9724=26.6\ \mu\text{eV},
\end{align}
and the lattice gives 6.4 and 26.5 $\mu$eV. Halving the $x$ grid spacing from 2 to 1 nm shifts $t_c$ by 0.17\%.

The ground--ground gap is $2|t_{gg}|=12.75\,\mu$eV to leading order. Diagonalizing \eqref{H4} gives $12.41\,\mu$eV (3.0 GHz). The correction in \eqref{weak} accounts for the difference: with $D=113.6\,\mu$eV it is $27.31^2\times0.9724^2/(2\times113.6^2)=0.027$, a reduction of 2.7\%. The second gap, near $\varepsilon=E_v$, is $53.1\,\mu$eV (12.8 GHz). Both are four-state values; the lattice itself, detuned by a linear tilt along $x$, gives about 12.5 and $52.7\,\mu$eV, within 1\% of them.

For the simulation, two states with coupling $|t_{gg}|$ suffice near $\varepsilon=0$ if the electron starts in the ground state and the other levels stay unpopulated. If the sweep continues to $\varepsilon\approx E_v$, an electron left behind in $L_g$ meets $R_e$ at a gap four times larger. At least the three states $L_g$, $R_g$ and $R_e$ are then needed; keeping $L_e$ as well retains the small level shifts it causes and allows for an electron that starts excited. The gap at $\varepsilon=0$ does not fix the second one without $\delta$ or $t_c$. At 0.1 K the thermal energy is $8.6\,\mu$eV; in equilibrium at the first anticrossing the upper state has $e^{-12.41/8.62}=0.24$ times the population of the lower.

\textit{Beside real devices.} Valley splittings of tens to a few hundred $\mu$eV and tunnel couplings of a few to about a hundred $\mu$eV are roughly typical of Si/SiGe dots. The 60 nm spacing of the potential minima is on the short side, and the single straight step is an idealization. The chain also treats all atomic layers as equivalent by translation, whereas in diamond-structure silicon adjacent layers are related by a translation with a quarter turn. The turn gives the two valley states the same sign, so the phase difference $\delta=2k_0h$ is unchanged. Random alloy composition gives each dot its own $|\Delta_d|$ and $\phi_d$. At fixed $t_c$, \eqref{law} then allows a ground--ground coupling anywhere from 0 to $27\,\mu$eV, so the value $6.4\,\mu$eV belongs to this step and not to silicon in general. It is also sensitive to $k_0$, because the cosine is small near $\delta=\pi$: with $k_0=0.82$ instead of $0.85$ times $2\pi/a_0$, and the same $t_c$ and $E_v$, the four-state gap rises from 12.4 to $14.8\,\mu$eV. Variation of $\Delta(x)$ inside the barrier adds valley-flip tunnelling that \eqref{law} leaves out. Depending on its phase, it can make $|t_{gg}|$ and $|t_{ee}|$ unequal, or $|t_{ge}|$ and $|t_{eg}|$. The off-centre step is an example of the second kind: the 12 nm displacement above moves each flipping coupling by about 6\%. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
k0 = 9.836 1/nm; monolayer a0/4 = 0.1358 nm
chain hoppings: first 554.9 meV, second 594.2 meV
masses: m_l = 0.92, m_t = 0.19 (electron masses)
band offset = 150 meV; field = 0.05 MV/cm
dot distance = 60 nm; barrier = 4.5 meV
well width = 10.05 nm; mixed-layer fraction = 0.50
t_c of double well without step = 27.24 ueV
gap to next orbital = 2.69 meV
valley splitting E_v = 227.2 ueV
step n | delta/2 mod 180 (deg) | t_c (ueV) | shares of t_c:
   gg, ee, ge, eg from 2D model | law cos, sin
n=0 | 0.0 | 27.24 | 1.0000 1.0000 0.0000 0.0000 | 1.0000 0.0000
n=1 | 76.5 | 27.31 | 0.2346 0.2343 0.9704 0.9739 | 0.2334 0.9724
n=2 | 153.0 | 26.97 | 0.8897 0.8902 0.4543 0.4578 | 0.8910 0.4540
n=3 | 49.5 | 26.66 | 0.6519 0.6514 0.7548 0.7623 | 0.6494 0.7604
closed product t_gg t_ee t_ge t_eg / t_c^4 (n=1) = -0.0519
mixing 0.50 / 0.25: E_v = 227.2 / 264.4 ueV, delta/2 mod 180 = 132.3 deg
   2D gg, ee, ge, eg: 0.6727 0.6727 0.7404 0.7396 | law 0.6729 0.7397
step moved to x = 12 nm (n=1): |w| = 1.57 ueV
   |t_ge|-|t_eg|: 2D 3.08, with w 3.15, centred step -0.09 ueV
   2D |t_gg| = 6.62, |t_ge| = 28.09, |t_eg| = 25.01 ueV
EXAMPLE n=1: t_c = 27.31 ueV, t_c/E_v = 0.120
   law: valley-conserving 6.38, valley-flipping 26.55 ueV
   2D: |t_gg| = 6.41, |t_ge| = 26.50 ueV
   gap g-g: 2t cos = 12.75, four-state 12.41 ueV at detuning 0.0 ueV
   gap g-e: 2t sin = 53.11, four-state 53.11 ueV at detuning 226.9 ueV
   same gaps in GHz: 3.00 and 12.84
   thermal energy at 0.1 K = 8.62 ueV
x grid 2 nm -> 1 nm: t_c shifts by 0.17 %, gg share by 0.00004
\end{verbatim}
